# Cube-root law for multinuclear layer growth on a dislocation-free crystal face: a program that tests the result

```python
"""Birth-and-spread growth of a dislocation-free crystal face.

Result under test: layers completed per unit time on a wide face
    R = C (J v^2)^(1/3),
    (beta/3)^(1/3)/Gamma(4/3) <= C <= (e/3)(2 beta)^(1/3)
J: nucleation rate per area and time; v: step velocity;
beta: island area/(v t)^2 (pi for discs, 4 for squares).
Scaled units: length (v/J)^(1/3), time (J v^2)^(-1/3), so J = v = 1.
A chain is a sequence of nucleation events, each in the backward cone
(distance <= v * time lag) of the next one.
Example: silver (100), q = charge per area of one layer, eta = overpotential.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import gamma, gammaln

rng = np.random.default_rng(20240)


def grow(size, duration, periodic=True):
    """Scaled growth with disc islands; returns events and their layer numbers.
    Face: periodic square of side size, or disc of diameter size."""
    area = size**2 if periodic else np.pi * size**2 / 4
    n = rng.poisson(area * duration)
    t = np.sort(rng.random(n) * duration)
    if periodic:
        x, y = rng.random((2, n)) * size
        reach = size / np.sqrt(2)
    else:
        r = size / 2 * np.sqrt(rng.random(n))
        phi = 2 * np.pi * rng.random(n)
        x, y = r * np.cos(phi), r * np.sin(phi)
        reach = size
    layer = np.zeros(n, dtype=int)
    start, old_top = 0, 0
    for k in range(n):
        # islands older than reach already cover the whole face
        while t[start] < t[k] - reach:
            old_top = max(old_top, layer[start])
            start += 1
        dx, dy = x[start:k] - x[k], y[start:k] - y[k]
        if periodic:
            dx -= size * np.rint(dx / size)
            dy -= size * np.rint(dy / size)
        covers = dx * dx + dy * dy <= (t[k] - t[start:k])**2
        top = (layer[start:k] * covers).max(initial=0)
        layer[k] = 1 + max(old_top, top)
    return t, x, y, layer


def scaled_rate(size, duration, runs, periodic=True):
    """Mean slope of height against time, with its standard error."""
    slopes = []
    for _ in range(runs):
        t, _, _, layer = grow(size, duration, periodic)
        late = t > duration / 4
        slopes.append(np.polyfit(t[late], layer[late], 1)[0])
    return np.mean(slopes), np.std(slopes, ddof=1) / np.sqrt(runs)


# --- First-layer coverage and absence of overhang, at random probe points
side, t_cov, covered = 20.0, 0.9, []
for _ in range(20):
    t, x, y, layer = grow(side, 3.0)
    px, py = rng.random((2, 500, 1)) * side
    dx, dy = px - x, py - y
    dx -= side * np.rint(dx / side)
    dy -= side * np.rint(dy / side)
    dist = np.hypot(dx, dy)
    covered.append((dist <= t_cov - t).any(axis=1).mean())
    for row in dist <= 3.0 - t:
        present = np.unique(layer[row])
        assert np.array_equal(present, np.arange(1, len(present) + 1))
cov_sim = np.mean(covered)
cov_law = 1 - np.exp(-np.pi * t_cov**3 / 3)
assert abs(cov_sim - cov_law) < 0.03      # sampling error is about 0.01


# --- Statistics of chains in the backward cone of one point
def longest_chain(past):
    """past[i, j] true if event j lies in the backward cone of event i;
    events are sorted by increasing lag."""
    n = len(past)
    depth = np.zeros(n, dtype=int)
    for i in range(n - 1, -1, -1):
        depth[i] = 1 + (depth * past[i]).max()
    return depth.max(initial=0)


cone_depth, count_depth, samples = 4.0, 2.5, 3000
counts, gaps, heights = np.zeros(3), [], []
for _ in range(samples):
    n = rng.poisson(np.pi * cone_depth**3 / 3)
    lag = np.sort(cone_depth * rng.random(n)**(1 / 3))
    r = lag * np.sqrt(rng.random(n))
    phi = 2 * np.pi * rng.random(n)
    x, y = r * np.cos(phi), r * np.sin(phi)
    dlag = lag[None, :] - lag[:, None]
    d2 = (x[None, :] - x[:, None])**2 + (y[None, :] - y[:, None])**2
    past = (dlag > 0) & (d2 <= dlag**2)
    m = np.searchsorted(lag, count_depth)
    sub = past[:m, :m].astype(float)
    counts += [m, sub.sum(), sub.sum(axis=0) @ sub.sum(axis=1)]
    if n and past[0].any():
        gaps.append([lag[0], lag[np.argmax(past[0])] - lag[0]])
    half = np.searchsorted(lag, cone_depth / 2)
    heights.append([longest_chain(past[:half, :half]), longest_chain(past)])
counts /= samples
k = np.arange(1, 4)
count_law = (2 * np.pi)**k * count_depth**(3 * k) / gamma(3 * k + 1)
# tolerance: several sampling errors of the strongly scattered triple count
assert np.all(abs(counts / count_law - 1) < 0.12)
gaps = np.array(gaps)
gap_law = gamma(4 / 3) * (3 / np.pi)**(1 / 3)
gap_quad = quad(lambda s: np.exp(-np.pi * s**3 / 3), 0, np.inf)[0]
assert abs(gap_quad - gap_law) < 1e-8
assert np.all(abs(gaps.mean(axis=0) / gap_law - 1) < 0.03)
assert abs(np.corrcoef(gaps.T)[0, 1]) < 0.08
h_half, h_full = np.mean(heights, axis=0)
assert h_full > 2 * h_half                # superadditive mean height


def bounds(beta):
    return ((beta / 3)**(1 / 3) / gamma(4 / 3), np.e / 3 * (2 * beta)**(1 / 3))


# upper bound from the time at which the mean number of long chains is one
k_long = 20000
t_one = np.exp(gammaln(3 * k_long + 1) / (3 * k_long)) / (2 * np.pi)**(1 / 3)
assert abs(k_long / t_one / bounds(np.pi)[1] - 1) < 1e-3

# --- Rate constant for disc islands on a wide face
C_small, err_small = scaled_rate(8.0, 60.0, 6)
C_disc, err_disc = scaled_rate(16.0, 40.0, 5)
assert bounds(np.pi)[0] < C_disc < bounds(np.pi)[1]


# --- Lattice model with advancing steps (square islands)
def advance(h):
    """Every step moves by one site in all directions."""
    h = np.maximum(np.maximum(h, np.roll(h, 1, 0)), np.roll(h, -1, 0))
    return np.maximum(np.maximum(h, np.roll(h, 1, 1)), np.roll(h, -1, 1))


# surface heights must equal longest chains, site by site
n_site, n_tick = 40, 60
h = np.zeros((n_site, n_site), dtype=np.int16)
events = []
for tick in range(n_tick):
    for ix, iy in {tuple(p) for p in
                   rng.integers(0, n_site, (rng.poisson(3.0), 2))}:
        h[ix, iy] += 1
        events.append((tick, ix, iy))
    h = advance(h)
events = np.array(events)


def chain_height(tick, ix, iy, layers):
    e = events[:len(layers)]
    d = np.abs(e[:, 1:] - [ix, iy])
    d = np.minimum(d, n_site - d).max(axis=1)
    ok = (e[:, 0] < tick) & (d <= tick - e[:, 0])
    return (np.array(layers, dtype=int) * ok).max(initial=0)


layers = []
for tick, ix, iy in events:
    layers.append(1 + chain_height(tick, ix, iy, layers))
from_chains = np.array([[chain_height(n_tick, i, j, layers)
                         for j in range(n_site)] for i in range(n_site)])
assert np.array_equal(from_chains, h)


def lattice_rate(J, wait, n=600):
    """Layers per tick; J per site and tick, steps move once per wait ticks."""
    ticks = int(45 / (1.5 * (J / wait**2)**(1 / 3)))
    ticks -= ticks % (4 * wait)
    h = np.zeros((n, n), dtype=np.int16)
    for tick in range(1, ticks + 1):
        ix, iy = rng.integers(0, n, (2, rng.poisson(J * n * n)))
        h[ix, iy] += 1
        if tick % wait == 0:
            h = advance(h)
        if tick == ticks // 4:
            first = h.mean()
    return (h.mean() - first) / (ticks - ticks // 4)


J_low, factor = 1e-5, 8
R_ref = lattice_rate(J_low, 1)
R_more_nuclei = lattice_rate(factor * J_low, 1)
R_slow_steps = lattice_rate(J_low, factor)
exp_J = np.log(R_more_nuclei / R_ref) / np.log(factor)
exp_v = np.log(R_ref / R_slow_steps) / np.log(factor)
# moving steps once per 8 ticks amounts to 8 J in rescaled time, so the two
# exponents sum to 1 up to noise and are one test, not two;
# tolerance: covers the scatter of single runs
assert abs(exp_J - 1 / 3) < 0.04
assert abs(exp_v - 2 / 3) < 0.04
C_square = R_ref / J_low**(1 / 3)
assert bounds(4)[0] < C_square < bounds(4)[1]

# --- Small face: one nucleus completes each layer
tiny = 0.3
tiny_area = np.pi * tiny**2 / 4
t, _, _, layer = grow(tiny, 8000 / tiny_area, periodic=False)
mono_ratio = layer.max() / len(t)         # layers per nucleation event
assert 0.95 < mono_ratio <= 1

# --- Silver (100) example, SI inside, rough inputs; J0 is chosen, not derived
a_lat, temp = 0.409e-9, 318.15            # m, K
edge, mobility = 2e-11, 1e-2              # J/m, m/(s V)
J0, face = 1e15, 2e-4                     # 1/(m^2 s), m
kT = const.k * temp
q = 2 * const.e / a_lat**2                # C/m^2


def work(eta, eps=edge):
    return np.pi * eps**2 / (q * eta)


def nucleation(eta, eps=edge):
    return J0 * np.exp(-work(eta, eps) / kT)


def layer_rate(eta, eps=edge):
    return C_disc * (nucleation(eta, eps) * (mobility * eta)**2)**(1 / 3)


eta = 0.014
r_c = edge / (q * eta)
barrier = minimize_scalar(
    lambda u: -(2 * np.pi * u * 1e-9 * edge
                - np.pi * (u * 1e-9)**2 * q * eta) / kT,
    bounds=(0.01, 5), method="bounded")
assert abs(-barrier.fun * kT / work(eta) - 1) < 1e-6
assert abs(barrier.x * 1e-9 / r_c - 1) < 1e-3
sens = (work(eta) / kT + 2) / (3 * eta)   # d ln R / d eta, 1/V
d = 1e-6
sens_num = np.log(layer_rate(eta + d) / layer_rate(eta - d)) / (2 * d)
assert abs(sens_num / sens - 1) < 1e-5

print(f"first-layer coverage at scaled time {t_cov}: "
      f"simulated {cov_sim:.3f}, law {cov_law:.3f}")
print("mean chain counts k=1,2,3 at scaled depth", count_depth, ": simulated",
      np.round(counts, 2), "law", np.round(count_law, 2))
print(f"mean backward gap (scaled): first {gaps[:, 0].mean():.3f}, "
      f"second {gaps[:, 1].mean():.3f}, law {gap_law:.3f}")
print(f"mean height at scaled time 2: {h_half:.2f}, at 4: {h_full:.2f}")
print("bounds on C, discs: %.3f to %.3f" % bounds(np.pi))
print("bounds on C, squares: %.3f to %.3f" % bounds(4))
print(f"C discs, periodic width 8: {C_small:.3f} +- {err_small:.3f}")
print(f"C discs, periodic width 16: {C_disc:.3f} +- {err_disc:.3f}")
print(f"C squares, lattice: {C_square:.3f}")
print(f"lattice exponent of J: {exp_J:.3f}, of v: {exp_v:.3f}")
print(f"layers per nucleus on face of scaled diameter {tiny}: "
      f"{mono_ratio:.3f}")
print(f"input lattice constant: {a_lat*1e9:.3f} nm, "
      f"temperature: {temp:.2f} K")
print(f"input edge energy: {edge:.1e} J/m = {edge/const.e*1e-9:.3f} eV/nm")
print(f"input step mobility: {mobility*100:.1f} cm/(s V), "
      f"J0: {J0*1e-4:.1e} 1/(cm2 s), face diameter: {face*1e6:.0f} um")
print(f"layer charge q: {q*100:.1f} uC/cm2, "
      f"layer height: {a_lat/2*1e9:.4f} nm")

ratios = []
for e_mV in (8, 11, 14):
    e = e_mV * 1e-3
    J, v = nucleation(e), mobility * e
    ell = (v / J)**(1 / 3)
    width = face / ell
    R = layer_rate(e)
    duration = max(40.0, 8000 / (np.pi * width**2 / 4))
    c_face, c_err = scaled_rate(width, duration, 4, periodic=False)
    R_face = R * c_face / C_disc
    ratios.append(c_face / C_disc)
    print(f"eta {e_mV} mV: W {work(e)/const.e:.3f} eV, W/kT {work(e)/kT:.2f}, "
          f"J {J*1e-4:.3e} 1/(cm2 s), v {v*1e6:.0f} um/s")
    print(f"   spacing l {ell*1e6:.1f} um, face/l {width:.2f}, "
          f"J*A {J*np.pi*face**2/4:.3f} 1/s")
    print(f"   wide face: R {R:.3f} layers/s, i {q*R*0.1:.4f} mA/cm2, "
          f"growth {R*a_lat/2*1e9:.3f} nm/s")
    print(f"   this face: R {R_face:.3f} layers/s, i {q*R_face*0.1:.4f} mA/cm2,"
          f" ratio {ratios[-1]:.3f} +- {c_err/C_disc:.3f}")
assert ratios[0] < ratios[1] < ratios[2]

# --- Neglected effects at the last overpotential (14 mV)
# rate factors are linearised with the slope there; depletion omits migration
i_dens = q * R
column, conductivity = 1e-3, 20.0         # m, S/m
diffusivity, conc = 1e-9, 6000.0          # m^2/s, mol/m^3
F = const.e * const.N_A
delay = (r_c * np.log(ell / r_c - 1) - 2 * r_c) / v
ohmic = i_dens * column / conductivity
depl = i_dens * column / (F * diffusivity * conc)
depl_V = -kT / const.e * np.log(1 - depl)
step_depl = q * v * np.log(ell / (a_lat / 2)) / (np.pi * F * diffusivity * conc)
step_V = kT / const.e * step_depl
u = const.e * eta / kT
print(f"critical radius at 14 mV: {r_c*1e9:.3f} nm")
print(f"delay of small islands: {delay*1e6:.1f} us, "
      f"layer time {1e3/R:.1f} ms")
print(f"sensitivity d ln R/d eta: {sens*1e-3:.3f} per mV")
print(f"electrolyte inputs: column {column*1e3:.0f} mm, "
      f"{conductivity/100:.1f} S/cm, D {diffusivity*1e4:.0e} cm2/s, "
      f"{conc/1000:.0f} mol/L")
print(f"ohmic drop in column: {ohmic*1e3:.2f} mV, "
      f"rate factor {np.exp(-sens*ohmic):.3f}")
print(f"steady depletion over column: {depl*100:.2f} %, {depl_V*1e3:.2f} mV, "
      f"rate factor {np.exp(-sens*depl_V):.3f}")
print(f"depletion at one step: {step_depl*100:.3f} %, {step_V*1e3:.3f} mV")
print(f"nonlinearity of step kinetics (symmetric transfer): "
      f"{(2*np.sinh(u/2)/u-1)*100:.2f} %")
print(f"edge energy 5 % higher: J factor "
      f"{nucleation(eta, 1.05*edge)/nucleation(eta):.3f}, R factor "
      f"{layer_rate(eta, 1.05*edge)/layer_rate(eta):.3f}")
print("all assertions hold")
```

Running it gives:

```
first-layer coverage at scaled time 0.9: simulated 0.539, law 0.534
mean chain counts k=1,2,3 at scaled depth 2.5 : simulated [16.32 13.4   2.59] law [16.36 13.39  2.61]
mean backward gap (scaled): first 0.878, second 0.870, law 0.879
mean height at scaled time 2: 1.98, at 4: 4.66
bounds on C, discs: 1.137 to 1.672
bounds on C, squares: 1.233 to 1.812
C discs, periodic width 8: 1.424 +- 0.008
C discs, periodic width 16: 1.430 +- 0.009
C squares, lattice: 1.555
lattice exponent of J: 0.343, of v: 0.649
layers per nucleus on face of scaled diameter 0.3: 0.992
input lattice constant: 0.409 nm, temperature: 318.15 K
input edge energy: 2.0e-11 J/m = 0.125 eV/nm
input step mobility: 1.0 cm/(s V), J0: 1.0e+11 1/(cm2 s), face diameter: 200 um
layer charge q: 191.6 uC/cm2, layer height: 0.2045 nm
eta 8 mV: W 0.512 eV, W/kT 18.67, J 7.805e+02 1/(cm2 s), v 80 um/s
   spacing l 217.2 um, face/l 0.92, J*A 0.245 1/s
   wide face: R 0.527 layers/s, i 0.1009 mA/cm2, growth 0.108 nm/s
   this face: R 0.194 layers/s, i 0.0372 mA/cm2, ratio 0.369 +- 0.002
eta 11 mV: W 0.372 eV, W/kT 13.58, J 1.269e+05 1/(cm2 s), v 110 um/s
   spacing l 44.3 um, face/l 4.52, J*A 39.873 1/s
   wide face: R 3.554 layers/s, i 0.6808 mA/cm2, growth 0.727 nm/s
   this face: R 3.214 layers/s, i 0.6156 mA/cm2, ratio 0.904 +- 0.008
eta 14 mV: W 0.292 eV, W/kT 10.67, J 2.328e+06 1/(cm2 s), v 140 um/s
   spacing l 18.2 um, face/l 11.00, J*A 731.484 1/s
   wide face: R 11.008 layers/s, i 2.1087 mA/cm2, growth 2.251 nm/s
   this face: R 10.540 layers/s, i 2.0190 mA/cm2, ratio 0.957 +- 0.008
critical radius at 14 mV: 0.746 nm
delay of small islands: 43.2 us, layer time 90.8 ms
sensitivity d ln R/d eta: 0.302 per mV
electrolyte inputs: column 1 mm, 0.2 S/cm, D 1e-05 cm2/s, 6 mol/L
ohmic drop in column: 1.05 mV, rate factor 0.728
steady depletion over column: 3.64 %, 1.02 mV, rate factor 0.736
depletion at one step: 0.168 %, 0.046 mV
nonlinearity of step kinetics (symmetric transfer): 1.09 %
edge energy 5 % higher: J factor 0.335, R factor 0.695
all assertions hold
```
